Order-α Correction to Muon Decay and Its Electron-Mass Logarithm, Derived Two Ways

**Definitions and conventions**

Units are ħ = c = 1 with the muon mass M = 1. The metric is (+−−−), e² = 4πα, m = r is the electron mass and L = ln(1/m). The theory is QED plus

L_F = −(G_F/√2)[ν̄_μ Γ^α μ][ē Γ_α ν_e],  Γ^α = γ^α(1−γ5),

with massless neutrinos, pole masses and an unpolarized muon at rest. The rate includes final states with a photon of any energy. Soft divergences are regulated by a photon mass λ ≪ m, ultraviolet ones by subtracting a photon of mass Λ ≫ 1 (Pauli–Villars), so the algebra is four-dimensional. The muon and electron momenta are p and p′, x = 2E_e, and

s = p·p′ = x/2, σ = √(s²−m²) = |p⃗′|, Q = p−p′, w = Q², b = Q·p = 1−s, b′ = Q·p′ = s−m², η = ln[(s+σ)/m].

For m → 0: σ = x/2, w = 1−x, η = L + ln x. The claim is

dΓ/dx = Γ0[g + (α/2π)h],  h = C(x)L + h0(x),  ∫C dx = 0,  ∫h dx = 25/4 − π².

The factor 1+(α/2π)(25/4−π²) multiplies the rate; the lifetime is divided by it. The logarithmic term C is derived twice below; the constant comes from the first derivation.

In two-component form σ̄^α ⊗ σ̄_α is twice a product of ε symbols, hence (Γ^α)_ab(Γ_α)_cd = −(Γ^α)_ad(Γ_α)_cb. Reordering the anticommuting fields gives a second sign, so L_F = −(G_F/√2)[ēΓ^μ μ][ν̄Γ_μ ν]. Photons now dress one current. For a neutrino pair of momentum q, covariance and k1·k2 = q²/2 give ∫dΦ2 k1^α k2^β = (q²g^αβ + 2q^αq^β)/(96π). The symmetric part of the neutrino trace is 8(k1^μk2^ν + k1^νk2^μ − g^μν k1·k2), which integrates to N^μν/(3π), N^μν = q^μq^ν − q²g^μν. Define

Tr[u̸Γ^μ v̸Γ^ν]N_μν = 8B(u,v),  B(u,v) = 2(q·u)(q·v) + q² u·v.

The γ5 part of any trace here needs four independent momenta, and at most p, p′, k exist. With T the contracted current tensor and d³p′/((2π)³2E′) = σ dx/(8π²),

dΓ/dx = (1/2)(1/2)(G_F²/2)(1/3π)(σ/8π²)T = Γ0 σT,  Γ0 = G_F²/(192π³).

At tree level q = Q and T0 = 8(2bb′+ws) → 4x(3−2x), so g = 2x²(3−2x), ∫g = 1. Writing T = T0 + (α/2π)(V+R) gives h = σ(V+R).

**First derivation: the full one-photon calculation**

*Field renormalization.* With Feynman parameter z on the photon, γ^α(zp̸+m)γ_α = 4m−2zp̸, and ∫d⁴l/(2π)⁴ (l²−Δ)⁻² minus its regulator term equal to (i/16π²)ln(Δ_Λ/Δ),

Σ = (α/2π)∫dz (2m−zp̸) ln(Δ_Λ/Δ),  Δ = (1−z)m² + zλ² − z(1−z)p².

Then δZ2 = dΣ/dp̸ at p̸ = m, where Δ = (1−z)²m²+zλ². Differentiating the prefactor gives −∫z[ln(Λ²/m²)+ln z−2ln(1−z)] = −½ln(Λ²/m²) + 1/4 − 3/2. Differentiating the logarithm gives, with u = 1−z, ∫2u(1−u²)du/(u²+λ²/m²) = ln(m²/λ²) − 1. So

δZ2 = −(α/4π)[ln(Λ²/m²) + 2ln(λ²/m²) + 9/2],

and half the sum for electron and muon is −(α/4π)[ln Λ² + 4ln λ + 9/2 + 3L].

*Vertex.* The factors (−ie)²·i·i·(−i) = −ie² multiply ∫d⁴l/(2π)⁴ γ^α(p̸′+l̸+m)Γ^μ(p̸+l̸+1)γ_α/[(l²−λ²)(l²+2p′l)(l²+2pl)]. Use parameters ρy, ρ(1−y) with measure 2ρ dρ dy, shift l by ρp_y with p_y = yp′+(1−y)p, and set Δ = ρ²p_y²+(1−ρ)λ². The integrals are ∫(l²−Δ)⁻³ = −i/(32π²Δ) and ∫l^σl^τ(l²−Δ)⁻³ → (g^στ/4)(i/16π²)ln(Δ_Λ/Δ), and ¼γ^αγ^σΓ^μγ_σγ_α = Γ^μ. Thus

Λ^μ = (α/4π)∫ρ dρ dy {−N0/Δ + 2Γ^μ ln(Δ_Λ/Δ)}.

The Dirac equations ū′γ^α(p̸′+m) = 2p′^αū′, (p̸+1)γ_αu = 2p_αu and the identity γ^αa̸b̸c̸γ_α = −2c̸b̸a̸ give

N0 = 4sΓ^μ − 2ρ(Γ^μp̸_yp̸′ + p̸p̸_yΓ^μ) − 2ρ²p̸_yγ^μp̸_y(1−γ5).

As λ → 0, ∫ρ/Δ = ln(p_y²/λ²)/(2p_y²), ∫ρ²/Δ = 1/p_y², ∫ρ³/Δ = 1/(2p_y²), and ∫2ρ ln[(1−ρ)Λ²/(ρ²p_y²)] = ln(Λ²/p_y²) − 3/2 + 1. A factor m in a numerator meets at most powers of ln m and is dropped. Between ū′ and u, with ū′p̸′ → 0,

Γ^μp̸_yp̸′ = (1−y)Γ^μ(2s − p̸′p̸) = (1−y)[2sΓ^μ − 2p′^μ(1+γ5)],
p̸p̸_yΓ^μ = (1−y+2sy)Γ^μ,
p̸_yγ^μp̸_y(1−γ5) = 2(1−y)p_y^μ(1+γ5) − p_y²Γ^μ.

The denominator is p_y² = (t+δ)D up to powers of m, with t = 1−y, δ = m²/x, D = x+(1−x)t, ln δ = ln x − 2η, and x/(tD) = 1/t − (1−x)/D. Therefore

I1 = ∫x dy/p_y² = −ln δ + ln x = 2η.

For I2 = ∫x ln(p_y²)dy/p_y² the four products of [1/(t+δ) − (1−x)/D] with [ln(t+δ) + ln D] give −½ln²δ, then −ln x ln δ − Li2(1−1/x), then −Li2(1−1/x) by parts, then +½ln²x. With Li2(1−1/x) = −Li2(1−x) − ½ln²x (this and the later dilogarithm identities follow by differentiating both sides),

I2 = −2η² + 4η ln x + 2Li2(1−x).

Also ∫dy/D = −ln x/(1−x) and ∫ln p_y² = −2 − x ln x/(1−x). The coefficient of Γ^μ, with numerator 4s+2(1−y)−p_y², is in units α/4π

F = −I2 + 2I1 ln λ + 2I1 − 2ln x/(1−x) − 1 + ln Λ² + 2 + x ln x/(1−x) − ½ − (ln Λ² + 4ln λ + 9/2 + 3L)
 = 2η² − 4η ln x − 2Li2(1−x) + 4(η−1)ln λ + 4η − 3L − 4 − (2−x)ln x/(1−x).

Λ cancels because the coefficient of ln Λ² does not depend on the masses, and for equal masses at q = 0 the Ward identity makes vertex and δZ2 cancel. The other structure is (1+γ5)[(2y−4)p′^μ + 2(1−y)p^μ]/D. Its trace with the tree is Tr[p̸′(1+γ5)(p̸+1)Γ^ν] = 8p′^ν. Since N annihilates q = p−p′, both vectors give N(p′,p′) = (q·p′)² = x²/4, and the term is 2x²∫(−2)dy/D. Twice the real part turns α/4π into α/2π:

V = F T0 + 4x² ln x/(1−x).

*Real emission.* With a = p·k, a′ = p′·k, J = p′/a′ − p/a, q = Q−k, the Dirac equations reduce the two diagrams to

J^αΓ^μ + γ^αk̸Γ^μ/(2a′) + Γ^μk̸γ^α/(2a) ≡ (1)+(2)+(3).

Each term adds an even number of γ matrices, so the chirality projectors remove m from p̸′+m and 1 from p̸+1. Sum over polarizations with −g_αβ. Term (1)² gives −8J²B(p′,p). In (2)², −k̸γ_αp̸′γ^αk̸ = 2k̸p̸′k̸ = 4a′k̸ gives 8B(k,p)/a′; (3)² gives 8B(p′,k)/a. The (1)(2) terms contain p̸′J̸k̸ + k̸J̸p̸′ = 2(p′·J)k̸ − 2a′J̸, because J·k = 0, and (1)(3) likewise. The (2)(3) term contains γ^αk̸γ^μp̸γ_αk̸ = −2p̸γ^μk̸k̸ = 0. Hence, for any m,

T_R/8 = −J²B(p′,p) + B(k,p)(1−p′·J)/a′ + B(p′,k)(1−p·J)/a + B(J,p) + B(p′,J).

From e²d³k/((2π)³2ω) = (α/2π)ω dω dc, R = ∫ω dω dc T_R over q² ≥ 0. In the rest frame of Q, p⃗ = p⃗′ with magnitude P = σ/√w, the energies are E = b/√w, E′ = b′/√w, and ω ≤ √w/2. Split R = S T0 + R_hard, where S integrates −J² alone.

*Soft part.* For the massive photon let v = |k⃗|/ω; then |k⃗|²d|k⃗|/ω³ = v²dv/(1−v²) and ∫dv/(1−v²) = ln(√w/λ) up to the end point. With

G(v) = ∫dc[2s/((E−Pvc)(E′−Pvc)) − m²/(E′−Pvc)² − 1/(E−Pvc)²],
S = G(1)ln(√w/λ) + ∫₀¹[v²G(v) − G(1)]dv/(1−v²).

Let Y = (b+σ)/(b−σ), ℓ = ln Y, and Y′, ℓ′ the same with b′. From b²−σ² = w, b′²−σ² = wm² and (b′+σ) = (s+σ)(b+σ) follows ℓ′−ℓ = 2η. Partial fractions with E−E′ = √w give G(1) = 4(sη/σ−1). A mass term has ∫dc (E−Pvc)⁻² = 2/(E²−P²v²), and 2v²−2(E²−P²v²) = −2E²(1−v²), so it contributes +(b/σ)ℓ; the electron gives (b′/σ)ℓ′. The interference gives (2s/σ)(K′−K). With β = P/E and Λ_β(v) = ln[(1+βv)/(1−βv)], which is odd in v,

K = ∫₀¹[vΛ_β(v) − Λ_β(1)]dv/(1−v²) = ½∫₋₁¹[Λ_β(v) − Λ_β(1)]dv/(1−v) = ½[Li2(1−Y) − Li2(1−1/Y)].

For m → 0, Y = 1/(1−x), so K = −Li2(x) − ℓ²/4; Y′ → ∞ gives K′ = −π²/6 − ℓ′²/4 from Li2(−y) → −π²/6 − ½ln²y. With ℓ′²−ℓ² = 4η²+4ηℓ, ln√w = −ℓ/2 and b/σ = 2/x−1,

S = −4(η−1)ln λ + 4η ln(1−x) − 2(1+1/x)ln(1−x) + 2η − 2η² − π²/3 + 2Li2(x).

In F+S both ln λ and the double logarithm η² cancel at every x.

*Hard part.* Put k = τn with n·Q = w, so τ ≤ ½ and q² = w(1−2τ); let A′ = n·p′, A = n·p = A′+w. Then σω dω dc = wτ dτ dA′, with A′ from wm²/x to x and A from w to 1. With b+s = 1, b−s = w and U = 2s/(AA′) − m²/A′² − 1/A², the integrand (T_R + J²T0)/8 is the sum of

(i) U[−2(bA′+sA+ws)/τ + 2AA′],
(ii) w[2b + A(1−4τ)](1/A′)[1 − m²/(τA′) + s/(τA)],
(iii) w[2s + A′(1−4τ)](1/A)[1 − s/(τA′) + 1/(τA)],
(iv) (1/τ)[wB(p′,p)/(AA′) − B(p,p)/A + B(p′,p′)/A′],

with q·p = b−τA, q·p′ = s−τA′. The moments ∫τdτ of 1/τ, 1, τ are 1/2, 1/8, 1/24. The result is rational in A′, of the form c1/A′ + c2m²/A′² + c3/A² + c4/A + c5.

At A′ = 0, A = w, 2b+w = 3−2x ≡ γ: (i) gives −4s², (ii) γ(w/8+s/2) − w²/6 − ws/2, (iii) −s², (iv) (γ+2s)s/2 − ws/2. The sum is c1 = (5+17x−34x²)/24. For c2, (i) gives xw and (ii) −w(γ−w)/2, so c2 = w(3x−2)/2. At A = 0, A′ = −w: (i) gives −w² and (iii) w(x−w)/2 + w²/2, so c3 = c2. At large A′ the constants are 4s−2 from (i), 2w(1−4τ) from (ii)+(iii), 4w from (iv); their moments give c5 = w/4 − w/12 = w/6. The 1/A′ tails are 2w/τ+2w, then 2w + w(1−4τ)/τ, then −3w/τ, with moments 5w/4 + w/4 − 3w/2 = 0, so c4 = −c1. Using ∫dA′/A′ = 2η+ℓ, ∫dA/A = ℓ, ∫m²dA′/A′² = ∫dA/A² = x/w,

σR_hard = 8w[2ηc1 + x(3x−2) + xw/6] = (2/3)(1−x)[(5+17x−34x²)η − 22x + 34x²].

*Sum.* The reflection −2Li2(1−x) = 2Li2(x) + 2ln x ln(1−x) − π²/3 gives F+S = 2R + ln x[4 − (2−x)/(1−x)], with the Kinoshita–Sirlin function

2R = 4Li2(x) − 2π²/3 − 4 + L[3 + 4ln((1−x)/x)] − 2ln x(2ln x−1) + 2(3ln x − 1 − 1/x)ln(1−x).

The leftover ln x/(1−x) terms are 2x²[(3−2x)(2−3x) + x] = 12x²(1−x)². So

h = g·2R + 12x²(1−x)ln x + σR_hard,
C(x) = g[3 + 4ln((1−x)/x)] + (2/3)(5 + 12x − 51x² + 34x³).

*Integration.* With H_n = Σ1/j, H_n⁽²⁾ = Σ1/j² (j ≤ n), the weight x^(n−1) gives ∫ln x = −1/n², ∫ln²x = 2/n³, ∫ln(1−x) = −H_n/n, ∫Li2 = π²/(6n) − H_n/n² (by parts), and, differentiating −H_n/n in n, ∫ln x ln(1−x) = H_n/n² − (π²/6−H_n⁽²⁾)/n. For g = 6x²−4x³:

∫g ln x = −2/3+1/4 = −5/12, ∫g ln(1−x) = −11/3+25/12 = −19/12, ∫g ln²x = 4/9−1/8 = 23/72,
∫g Li2 = π²/6 − 11/9 + 25/48 = π²/6 − 101/144, ∫g ln x ln(1−x) = (71/18−π²/3) − (35/18−π²/6) = 2 − π²/6,
∫(g/x)ln(1−x) = −9/2 + 22/9 = −37/18.

The logarithm: soft plus virtual gives 3 − 19/3 + 5/3 = −5/3; hard photons give (2/3)(5+6−17+17/2) = +5/3. So ∫C = 0. The constant:

∫g·2R = −101/36 − 4 − 23/18 − 5/6 + 12 − π² + 19/6 + 37/9 = 373/36 − π²,
12∫x²(1−x)ln x = 12(−1/9+1/16) = −7/12,
hard: (2/3)(−5−3+17/3−17/8) + (2/3)(−11/3+17/6) = −107/36 − 20/36.

Since (373 − 21 − 127)/36 = 225/36, ∫h dx = 25/4 − π².

The expansion in m is not uniform at x ~ r or 1−x ~ r². For r ≪ x ≪ 1, h → (10/3)ln(x/r), and with the mass kept h stays of order 1 at x ~ r, so a window of width r contributes at most of order r; the upper window has width r² and an integrable logarithm. Both vanish as r → 0. As x → 1 the relative correction approaches (α/2π)[4(L−1)ln(1−x) + 3L − 4], which is unbounded: a fixed order fails at the end point, where photon emission is vetoed by kinematics, although the integral is finite.

**Second derivation: collinear splitting**

A power-unsuppressed ln m needs a′ → O(m²), a photon nearly parallel to the electron. Put p′ = zp̂, k = (1−z)p̂ in the numerators of T_R, so that a = (1−z)s/z, and keep 1/a′ and m²/a′². With B̂ = B(p̂,p), the m² terms are −(m²/a′²)[B(p′,p)+B(k,p)] = −m²B̂/a′². The 1/a′ terms are (2s/a)zB̂ + (1+s/a)(1−z)B̂ + zB̂ + [B(p′,p′) − (s/a)B(p′,k)]. The bracket vanishes, and 2z²/(1−z) + 1 + z = (1+z²)/(1−z). Thus

T_R → (1/a′)[(1+z²)/(1−z) − m²/a′] T0(p̂).

For relative transverse momentum k⊥, (p′+k)² = (k⊥²+m²)/z + k⊥²/(1−z), so 2a′ = k⊥²/(z(1−z)) + m²(1−z)/z. The two-particle measure is d³p̂/(2Ê)·dz πdk⊥²/(2z(1−z)) = d³p̂/(2Ê)·π dz da′, and e²π/(2π)³ = α/2π. The lower limit is a′ = m²(1−z)/(2z); the upper limit, where the approximation ends, is of order 1−z at fixed x, because a′ ≤ 2E′ω and ω is proportional to 1−z. Hence ∫da′/a′ = 2L + O(1), while ∫m²da′/a′² = 2z/(1−z) has no logarithm. An electron made with energy fraction x̂ hands the fraction 1−z to a photon with probability

dW = (α/2π) 2L (1+z²)/(1−z) dz.

Events without such a photon stay at z = 1, and their logarithm sits in the virtual term. It is fixed here by an assumption, unitarity of the splitting: the splitting happens long after the decay (its virtuality is small against M²) and cannot change the number of decays, so the weight at z = 1 is 1 − ∫dW. This turns the kernel into P(z) = [(1+z²)/(1−z)]₊, defined by ∫P φ = ∫(1+z²)(φ(z)−φ(1))/(1−z), and with x = zx̂

C(x) = 2∫ₓ¹(dz/z) P(z) g(x/z).

Here g(x/z)/z = 6x²z⁻³ − 4x³z⁻⁴. For a power z⁻ⁿ use (z⁻ⁿ−1)/(1−z) = z⁻¹+…+z⁻ⁿ and ∫₀ˣ(1+z²)/(1−z) = −2ln(1−x) − x − x²/2, which is subtracted because the integrand vanishes below z = x. For n = 3, (1+z²)(z⁻³+z⁻²+z⁻¹) integrates over [x,1] to 1/(2x²) + 1/x − 2ln x − x − x²/2, so

φ3 = 1/(2x²) + 1/x + 2ln((1−x)/x),  φ4 = φ3 + 1/(3x³) + 1/x − 4/3,
C = 2(6x²φ3 − 4x³φ4) = 4g ln((1−x)/x) + 10/3 + 8x − 16x² + 32x³/3.

In the first result 3g + (2/3)(5+12x−51x²+34x³) expands to the same polynomial, so the two forms agree. Substituting x = zx̂ factorizes every moment:

∫xⁿC dx = 2∫zⁿP dz · ∫x̂ⁿg dx̂.

For n = 0, ∫P = 0. For n = 1, ∫zP = −∫(1+z²) = −4/3 and ∫xg = 7/10, so ∫xC = −28/15. The rate counts electrons, which the splitting conserves; the mean energy measures what the electron keeps, which it does not. For n > 0, zⁿ−1 < 0 makes each such moment negative.

**What each derivation assumes**

The first uses the Feynman rules, on-shell renormalization, λ ≪ m ≪ 1 ≪ Λ and the neglect of powers of m. It assumes nothing about cancellations: Λ, ln λ, η² and finally L drop out as results, the last as −5/3 + 5/3 between pieces computed separately. It depends on the V−A form, which puts the charged fields in one ultraviolet-finite current.

The second needs the tree spectrum and the splitting, and it locates the logarithm in a′ ≪ 1. Its real-emission part is derived, but ∫P = 0 is an input, the Kinoshita–Lee–Nauenberg statement for this process, so taken alone it explains the cancellation and does not prove it. An extra end-point weight c δ(1−z) in P would add 2c g(x) to C(x), so the agreement of the whole function C(x) with the first derivation fixes c = 0 and is the proof at order α. It also cannot give h0, because the upper limit of a′ is known only up to a factor, which shifts the constant beside 2L. That shift drops out of ∫h, since unitarity of the splitting applies to it as well. The total 25/4−π² is out of reach for a different reason: it comes from the non-logarithmic parts of the loop and of photon emission, which the splitting does not describe. Both are order α in Fermi theory; terms of order α² and M²/M_W² are left out.

**Numbers for the physical muon**

The numerical output below uses M = 105.6584 MeV, r = 4.83633×10⁻³, L = 5.331599, α/2π = 1.161410×10⁻³. Then

(α/2π)(25/4−π²) = 1.161410×10⁻³ × (−3.619604) = −4.2038×10⁻³,

a rate factor 0.99580 and a lifetime factor 1.00422. The omitted terms are of order α² ≈ 5×10⁻⁵; the electron mass in the tree rate, included below, matters more, at 1.9×10⁻⁴. With G_F = 1.1663787×10⁻⁵ GeV⁻², Γ0 = 3.00918×10⁻¹⁹ GeV, ħ/Γ0 = 2.18735 μs, and 2.18735 × 1.00422 = 2.1966 μs. Keeping the mass, the tree factor 0.999813 and the order-α term −4.1987×10⁻³ give 2.1970 μs. G_F is itself extracted from the measured lifetime, so this illustrates sizes and predicts nothing; at fixed lifetime the correction raises the extracted G_F by 2.11×10⁻³ of its value.

The spectrum was tested without the analytic reductions: explicit spinor amplitudes for a massive photon and two-dimensional Feynman-parameter quadrature, at λ = 10⁻⁸, Λ = 10⁴ and the physical r. At x = 0.5 the virtual and real parts are −213.0671 and 230.4051, with sum 17.3380. The closed form gives C L + h0 = 4.666667 × 5.331599 − 7.5456 = 17.3352, lower by 0.0028 in h; the formulas with the full mass dependence (λ → 0, Λ → ∞) reproduce the virtual and the real part each within the tested 10⁻³ at the physical r, and at m = 10⁻⁵ they match the closed form within the tested 10⁻⁵, so the difference is a finite-mass term up to the 2×10⁻³ that the first two tolerances leave open. The spectrum changes, relative to g, by +9.70 % at x = 0.2, +2.01 % at x = 0.5 and −3.07 % at x = 0.9. The large value at x = 0.2 reflects the small g = 0.208: C(0) = 10/3 while g vanishes as x². The slope dh/dL taken between m = 10⁻⁴ and 10⁻⁵ is 5.532063, 4.666666, −11.736289, against C = 5.532064, 4.666667, −11.736285.

C changes sign at x0 = 0.68446, with ∫₀^x0 C = 3.090582. The logarithm therefore moves 1.161410×10⁻³ × 5.331599 × 3.090582 = 0.0191 of Γ0 from above x0 to below, more than four times the net change of the rate. A partial rate with a cut at x0 keeps this logarithm, although h0 offsets part of it: the full order-α change below x0 is +0.0116 of Γ0, and above x0 it is −0.0158.

With the full mass dependence, ∫h is −3.52277, −3.60402, −3.61518, −3.61934, −3.61960 for r = 0.03, 0.01, 0.00484, 10⁻³, 10⁻⁴. The deviation from 25/4−π² divided by r² runs 107.6, 155.8, 189.3, 263.9, 374.1. Over the last decade it grows by 110.2/ln 10 = 47.9 per unit of L, the pattern of an r² ln r term. A term linear in r, which the estimate at x ~ r allowed, would make this ratio grow about tenfold per decade; its absence is a numerical finding here. The first moment keeps its logarithm: (−16.30580 + 12.00762)/ln 10 = −1.8667 = −28/15.

The mean energy follows from ⟨x⟩ = (0.7 + (α/2π)∫xh)/(1 + (α/2π)∫h), with ∫xh = −1.866667L + 0.886832. To first order

δ⟨x⟩ = 1.161410×10⁻³ × (−9.95232 + 0.88683 + 0.7 × 3.61960) = −0.00759,

of which the logarithm supplies −0.01156. The tree value 36.98 MeV is lowered by 0.40 MeV, or 1.08 % of itself.

Computed values

```
tau-integrated bracket, coefficient of 1/A' : -(34*x**2 - 17*x - 5)/24
  coefficient of m^2/A'^2 : -(x - 1)*(3*x - 2)/2
  coefficient of A^(-2) : -(x - 1)*(3*x - 2)/2
  coefficient of A^(-1) : (34*x**2 - 17*x - 5)/24
  coefficient of A^(0) : -(x - 1)/6
L coefficient integrated: soft+virtual -1.66666667, hard 1.66666667
non-log integrals: 2gR 0.49150671, 12x^2(1-x)ln x -0.58333333, hard -3.52777778
int h dx = -3.61960440;  int x h dx = -1.86666667 L + (0.88683247)
M = 105.6583755 MeV, r = m/M = 4.83633170e-03, L = 5.331599
1/alpha = 137.035999, alpha/2pi = 1.161410e-03, G_F = 1.1663787e-05 GeV^-2
brute-force regulators: lam/M = 1e-08, Lam/M = 1e+04
x=0.2: brute virtual -31.7649, real 49.1350, sum 17.3701; closed h 17.3680
  g 0.2080, C 5.532064, slope dh/dL 5.532063, h0 -12.1268
  relative change of spectrum (alpha/2pi)h/g = 9.698 %
x=0.5: brute virtual -213.0671, real 230.4051, sum 17.3380; closed h 17.3352
  g 1.0000, C 4.666667, slope dh/dL 4.666666, h0 -7.5456
  relative change of spectrum (alpha/2pi)h/g = 2.013 %
x=0.9: brute virtual -492.7882, real 441.4625, sum -51.3257; closed h -51.3358
  g 1.9440, C -11.736285, slope dh/dL -11.736289, h0 11.2374
  relative change of spectrum (alpha/2pi)h/g = -3.067 %
C changes sign at x = 0.68446; int_0^x0 C dx = 3.090582
r=0.03000: int h = -3.5227742, (int h - limit)/r^2 = 107.6, int x h = -5.65235
r=0.01000: int h = -3.6040219, (int h - limit)/r^2 = 155.8, int x h = -7.70826
r=0.00484: int h = -3.6151760, (int h - limit)/r^2 = 189.3, int x h = -9.06512
r=0.00100: int h = -3.6193405, (int h - limit)/r^2 = 263.9, int x h = -12.00762
r=0.00010: int h = -3.6196007, (int h - limit)/r^2 = 374.1, int x h = -16.30580
(alpha/2pi)(25/4-pi^2) = -4.203844e-03; rate factor = 0.9957962
lifetime factor = 1.0042216; relative shift of G_F at fixed lifetime = 2.1086e-03
Gamma0 = 3.009179e-19 GeV; hbar/Gamma0 = 2.187348 microsecond
lifetime with massless O(alpha) factor = 2.196582 microsecond
tree mass factor = 0.99981295; exact-mass O(alpha) term = -4.198701e-03
lifetime, tree + O(alpha), exact mass = 2.196983 microsecond
tree <x> = 0.700000 (36.9804 MeV); O(alpha) shift = -0.007586 (-0.4008 MeV)
  logarithmic part of the shift = -0.011559; relative shift = -1.084 %
```
